# Why lightly doped silicon becomes opaque to sub-gap lamp light when hot: a numerical check

```python
"""Why lightly doped silicon is transparent to sub-gap lamp light when cold
and opaque when hot.
Result under test: alpha = alpha_interband + alpha_free, where
  alpha_interband = C [nB (E-Eg+w)^2 + (nB+1) (E-Eg-w)^2], above thresholds,
  alpha_free = sum over carriers 4 pi N tau / (c nr m (1 + omega^2 tau^2)),
and wafer absorptance A = (1-R)(1-a)/(1-R a), a = exp(-alpha d).
E photon energy, Eg(T) gap, w phonon energy, nB phonon occupation, N carrier
density, tau collision time, m mass, nr refractive index, d thickness.
Algebra in atomic units; interfaces in eV, K, cm^-3, cm^-1, cm2/Vs.
Material parameters are rough values for silicon."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import kve

KB = sc.k / sc.e
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_CM = sc.physical_constants["Bohr radius"][0] * 100
TIME_AU = sc.physical_constants["atomic unit of time"][0]
C_AU = 1 / sc.alpha

GAP_ZERO, GAP_SHIFT, GAP_PHONON = 1.17, 0.17, 0.040      # eV
EDGE_PHONON, EDGE_STRENGTH = 0.058, 8000.0               # eV, cm^-1 eV^-2
DOS_MASS, MASS_N, MASS_P = 1.1, 0.26, 0.37               # electron masses
MOB_N, MOB_P, POW_N, POW_P = 1400.0, 450.0, 2.4, 2.2     # cm2/Vs at 300 K
INDEX, DONORS, THICK = 3.45, 1e15, 0.0725                # -, cm^-3, cm
FILAMENT, BAND_LOW, BAND_HIGH = 2800.0, 0.4, 1.0         # K, eV, eV
REFLECT = ((INDEX - 1) / (INDEX + 1)) ** 2


def gap(T):
    return GAP_ZERO - GAP_SHIFT / np.expm1(GAP_PHONON / (KB * T))


def gap_slope(T):
    u = GAP_PHONON / (KB * T)
    return -GAP_SHIFT * u * np.exp(u) / (T * np.expm1(u) ** 2)


def band_density(T):
    """Effective density of states, cm^-3."""
    t = KB * T / HARTREE
    return 2 * (DOS_MASS * t / (2 * np.pi)) ** 1.5 / BOHR_CM ** 3


def intrinsic(T, eg):
    return band_density(T) * np.exp(-eg / (2 * KB * T))


def carriers(T, eg, donors=DONORS):
    ni = intrinsic(T, eg)
    n = donors / 2 + np.sqrt(donors ** 2 / 4 + ni ** 2)
    return n, ni ** 2 / n


def drude(density, mass, tau, omega):
    """Free-carrier absorption coefficient, all in atomic units."""
    return (4 * np.pi * density * tau
            / (C_AU * INDEX * mass * (1 + (omega * tau) ** 2)))


def mobilities(T):
    return MOB_N * (T / 300) ** -POW_N, MOB_P * (T / 300) ** -POW_P


def collision_time(mobility, mass):
    return mobility * 1e-4 * mass * sc.m_e / sc.e / TIME_AU


def free_alpha(E, T, n, p):
    mu_n, mu_p = mobilities(T)
    total = (drude(n * BOHR_CM ** 3, MASS_N,
                   collision_time(mu_n, MASS_N), E / HARTREE)
             + drude(p * BOHR_CM ** 3, MASS_P,
                     collision_time(mu_p, MASS_P), E / HARTREE))
    return total / BOHR_CM


def interband(E, T, eg):
    nb = 1 / np.expm1(EDGE_PHONON / (KB * T))
    absorb = np.maximum(E - eg + EDGE_PHONON, 0) ** 2
    emit = np.maximum(E - eg - EDGE_PHONON, 0) ** 2
    return EDGE_STRENGTH * (nb * absorb + (nb + 1) * emit)


def total_alpha(E, T, frozen=False, scale=1.0, edge_drop=0.0):
    """frozen keeps the 300 K gap; scale multiplies the free-carrier part."""
    eg = gap(300.0) if frozen else gap(T)
    n, p = carriers(T, eg)
    return interband(E, T, eg - edge_drop) + scale * free_alpha(E, T, n, p)


def absorptance(alpha):
    a = np.exp(-alpha * THICK)
    return (1 - REFLECT) * (1 - a) / (1 - REFLECT * a)


def planck(E):
    return E ** 3 / np.expm1(E / (KB * FILAMENT))


def lamp_average(T, **options):
    E = np.linspace(BAND_LOW, BAND_HIGH, 1201)
    A = absorptance(total_alpha(E, T, **options))
    return trapezoid(planck(E) * A, E) / trapezoid(planck(E), E)


def turn_on(E, **options):
    """Temperature at which optical depth reaches one; None if above 1600 K."""
    def excess(T):
        return total_alpha(E, T, **options) * THICK - 1
    if excess(1600.0) < 0:
        return None
    return brentq(excess, 310.0, 1600.0)


# Test: incoherent wafer formula against a phase-averaged coherent slab.
for depth in (0.03, 1.0, 4.0):
    omega = 0.8 / HARTREE
    kappa = depth / THICK * BOHR_CM * C_AU / (2 * omega)
    index = INDEX + 1j * kappa
    r = (1 - index) / (1 + index)
    phase = np.arange(4000) * np.pi / 4000 + 0.5j * depth
    denominator = 1 - r ** 2 * np.exp(2j * phase)
    r_slab = r * (1 - np.exp(2j * phase)) / denominator
    t_slab = (1 - r ** 2) * np.exp(1j * phase) / denominator
    slab = np.mean(1 - abs(r_slab) ** 2 - abs(t_slab) ** 2)
    assert abs(slab / absorptance(depth / THICK) - 1) < 2e-3

# Test: thermal mean square displacement from a diagonalized oscillator.
x = np.linspace(-10, 10, 401)
h = x[1] - x[0]
ham = (np.diag(1 / h ** 2 + x ** 2 / 2)
       - (np.eye(401, k=1) + np.eye(401, k=-1)) / (2 * h ** 2))
levels, states = np.linalg.eigh(ham)
for temp in (0.3, 0.8, 1.5):
    weight = np.exp(-(levels - levels[0]) / temp)
    mean_square = weight @ ((x ** 2) @ states ** 2) / weight.sum()
    assert abs(mean_square / (0.5 / np.tanh(0.5 / temp)) - 1) < 3e-3

# Test: number of electron-hole pairs below excess energy D, counted on a
# k grid, against the integral of a joint density pi^3 D^2 / 2.
side = np.arange(-30, 31)
k2 = (side[:, None, None] ** 2 + side[None, :, None] ** 2
      + side[None, None, :] ** 2).ravel()
histogram = np.bincount(k2[k2 <= 900], minlength=901).astype(float)
cumulative = np.cumsum(histogram)
for D in (450, 900):
    pairs = np.sum(histogram[:D + 1] * cumulative[D - np.arange(D + 1)])
    predicted = quad(lambda e: np.pi ** 3 * e ** 2 / 2, 0, D)[0]
    assert abs(pairs / predicted - 1) < 0.02   # finite grid step


# Test: carrier densities against Fermi-Dirac statistics with neutrality.
def fermi_density(eta, T):
    t = KB * T / HARTREE
    integral = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)),
                    0, 8, epsabs=0, epsrel=1e-9)[0]
    states_factor = np.sqrt(2) * DOS_MASS ** 1.5 / np.pi ** 2
    return states_factor * t ** 1.5 * integral / BOHR_CM ** 3


def fermi_carriers(T, donors):
    g = gap(T) / (KB * T)
    eta = brentq(lambda y: fermi_density(y, T) - fermi_density(-g - y, T)
                 - donors, -g, 0.0, xtol=1e-11)
    return fermi_density(eta, T), fermi_density(-g - eta, T)


for T in (300.0, 600.0, 1000.0, 1200.0):
    exact, simple = fermi_carriers(T, DONORS), carriers(T, gap(T))
    assert abs(simple[0] / exact[0] - 1) < 0.02   # weak degeneracy
    assert abs(simple[1] / exact[1] - 1) < 0.02
degeneracy_error = carriers(1200.0, gap(1200.0))[0] / exact[0] - 1

# Test: activation energy of the intrinsic density.
T0, dT = 900.0, 2.0
up, down = fermi_carriers(T0 + dT, 0.0)[0], fermi_carriers(T0 - dT, 0.0)[0]
slope = np.log(up / down) / (1 / (KB * (T0 - dT)) - 1 / (KB * (T0 + dT)))
activation = (gap(T0) - T0 * gap_slope(T0)) / 2 + 1.5 * KB * T0
assert abs(slope / activation - 1) < 5e-3
assert abs(slope - (gap(T0) / 2 + 1.5 * KB * T0)) > 0.05

# Test: Drude absorption from the integrated motion of a driven electron.
field, omega, density = 1e-3, 0.03, 1e-7
for tau in (300.0, 1200.0):
    period = 2 * np.pi / omega
    start = np.ceil(14 * tau / period) * period
    stop = start + 10 * period

    def motion(t, y):
        force = field * np.cos(omega * t)
        return [force / MASS_N - y[0] / tau, force * y[0]]

    run = solve_ivp(motion, (0, stop), [0.0, 0.0], t_eval=[start, stop],
                    method="DOP853", rtol=1e-9, atol=1e-13)
    power = (run.y[1, 1] - run.y[1, 0]) / (stop - start)
    intensity = C_AU * INDEX * field ** 2 / (8 * np.pi)
    measured = density * power / intensity
    assert abs(measured / drude(density, MASS_N, tau, omega) - 1) < 2e-3


# Test: the same coefficient from the complex refractive index.
def complex_index(E, T):
    omega = E / HARTREE
    eps = INDEX ** 2 + 0j
    for N, m, mu in zip(carriers(T, gap(T)), (MASS_N, MASS_P), mobilities(T)):
        tau = collision_time(mu, m)
        sigma = N * BOHR_CM ** 3 * tau / m / (1 - 1j * omega * tau)
        eps += 4j * np.pi * sigma / omega
    return np.sqrt(eps)


for E in (0.5, 0.8):
    from_index = 2 * E / HARTREE * complex_index(E, 1000.0).imag / C_AU
    direct = free_alpha(E, 1000.0, *carriers(1000.0, gap(1000.0)))
    assert abs(from_index / BOHR_CM / direct - 1) < 0.01


# Test: quantum factor for quasi-elastic acoustic scattering.
def quantum_factor(x):
    return x / 8 * (1 - np.exp(-x)) * kve(2, x / 2)


cosines, cos_weights = np.polynomial.legendre.leggauss(4)


def golden_rule(x):
    def integrand(t):
        change = (np.sqrt(t + x) * cosines[:, None]
                  - np.sqrt(t) * cosines[None, :]) ** 2
        angular = cos_weights @ change @ cos_weights / 4
        return np.sqrt(t * (t + x)) * angular * np.exp(-t)
    return -np.expm1(-x) / x * quad(integrand, 0, 60, limit=200)[0]


for ratio in (1.0, 9.0, 30.0):
    numeric = golden_rule(ratio) / golden_rule(1e-4)
    assert abs(numeric / quantum_factor(ratio) - 1) < 1e-3
norm = quad(lambda t: t ** 1.5 * np.exp(-t), 0, 60)[0]
mean_tau = quad(lambda t: t * np.exp(-t), 0, 60)[0] / norm
mean_rate = quad(lambda t: t ** 2 * np.exp(-t), 0, 60)[0] / norm
rate_factor = 32 / (9 * np.pi)
assert abs(mean_tau * mean_rate / rate_factor - 1) < 1e-5

# Causes separated by removing one at a time.
cold, hot = lamp_average(300.0), lamp_average(1000.0)
hot_frozen = lamp_average(1000.0, frozen=True)
hot_empty = lamp_average(1000.0, scale=0.0)
assert cold < 0.01 and hot > 0.5
assert hot_frozen < 0.8 * hot and hot_empty < 0.5 * hot

E1550 = sc.h * sc.c / 1550e-9 / sc.e
print("INPUTS (rough silicon values)")
print(f"gap at 0 K {GAP_ZERO} eV, shift S {GAP_SHIFT} eV")
print(f"phonons: gap {GAP_PHONON} eV, edge {EDGE_PHONON} eV")
print(f"edge strength C {EDGE_STRENGTH:.0f} cm^-1 eV^-2")
print(f"masses: DOS {DOS_MASS}, n {MASS_N}, p {MASS_P} m_e")
print(f"300 K mobility n {MOB_N:.0f}, p {MOB_P:.0f} cm2/Vs")
print(f"mobility powers n -{POW_N}, p -{POW_P}")
print(f"donors {DONORS:.1e} cm^-3, thickness {THICK * 1e4:.0f} um")
print(f"index {INDEX}, R {REFLECT:.3f}, limit 1-R {1 - REFLECT:.3f}")
print(f"filament {FILAMENT:.0f} K, band {BAND_LOW}-{BAND_HIGH} eV")
above = quad(planck, gap(300.0), 6)[0] / quad(planck, 1e-6, 6)[0]
print(f"lamp power above cold gap: {above:.3f} of total")
print("T(K) | Eg(eV) | ni, n, p (cm^-3)")
temperatures = (300.0, 600.0, 800.0, 1000.0, 1200.0)
for T in temperatures:
    n, p = carriers(T, gap(T))
    print(f"{T:.0f} | {gap(T):.3f} | {intrinsic(T, gap(T)):.2e}, "
          f"{n:.2e}, {p:.2e}")
print(f"1550 nm photon energy {E1550:.4f} eV")
print("T(K) | 1550 nm: free, interband (cm^-1), A | lamp-band A")
for T in temperatures:
    free = free_alpha(E1550, T, *carriers(T, gap(T)))
    inter = interband(E1550, T, gap(T))
    A = absorptance(free + inter)
    print(f"{T:.0f} | {free:.2e}, {inter:.2e}, {A:.2e} | "
          f"{lamp_average(T):.2e}")
print("T(K) at optical depth 1: full | frozen gap | no carriers")
for nm in (1240, 1550, 2500):
    E = sc.h * sc.c / (nm * 1e-9) / sc.e
    found = [turn_on(E), turn_on(E, frozen=True), turn_on(E, scale=0.0)]
    text = " | ".join(">1600" if v is None else f"{v:.0f}" for v in found)
    print(f"{nm} nm ({E:.3f} eV): {text}")
print(f"1000 K band A: full {hot:.3f}, frozen gap {hot_frozen:.3f}, "
      f"no carriers {hot_empty:.3f}")
boost = intrinsic(1000.0, gap(1000.0)) / intrinsic(1000.0, gap(300.0))
print(f"ni gain from gap shrinkage at 1000 K: {boost:.2f}")
mu_hot = mobilities(1000.0)
print(f"1000 K mobility n {mu_hot[0]:.1f}, p {mu_hot[1]:.1f} cm2/Vs")
wt = [E1550 / HARTREE * collision_time(m, q)
      for m, q in zip(mu_hot, (MASS_N, MASS_P))]
print(f"omega*tau at 1550 nm, 1000 K: n {wt[0]:.1f}, p {wt[1]:.1f}")
print(f"900 K activation energy: formula {activation:.3f}, "
      f"numerical {slope:.3f} eV")
print(f"900 K naive Eg/2+3kT/2: {gap(T0) / 2 + 1.5 * KB * T0:.3f} eV")
equal = brentq(lambda T: np.log(intrinsic(T, gap(T)) / DONORS), 300, 1000)
print(f"ni equals donor density at {equal:.0f} K")
per_donor = free_alpha(E1550, 300.0, 1.0, 0.0)
print(f"donors for cold optical depth 0.1 at 1550 nm (Drude, too high): "
      f"{0.1 / THICK / per_donor:.1e} cm^-3")
print("NEGLECTED EFFECTS")
for T in (300.0, 1000.0):
    q = rate_factor * quantum_factor(E1550 / (KB * T))
    print(f"quantum/Drude ratio, acoustic phonons only, 1550 nm, {T:.0f} K: {q:.2f}")
print(f"density error from degeneracy, 1200 K: {degeneracy_error:.2%}")
print(f"stimulated emission exp(-E/kT), 1550 nm, 1200 K: "
      f"{np.exp(-E1550 / (KB * 1200)):.1e}")
shift = complex_index(BAND_LOW, 1200.0).real - INDEX
print(f"free-carrier part of index shift at {BAND_LOW} eV, 1200 K: {shift:.3f}")
print(f"1550 nm turn-on, edge lower by {EDGE_PHONON} eV: "
      f"{turn_on(E1550, edge_drop=EDGE_PHONON):.0f} K")
print(f"1550 nm turn-on, free absorption x4: "
      f"{turn_on(E1550, scale=4.0):.0f} K")
absorbed, photon, lifetime = 20.0, 1.5, 1e-5
photo = absorbed / (photon * sc.e) * lifetime / THICK
photo_depth = free_alpha(E1550, 300.0, DONORS + photo, photo) * THICK
print(f"cold wafer: {absorbed:.0f} W/cm2 absorbed at {photon} eV, "
      f"lifetime {lifetime * 1e6:.0f} us")
print(f"  photo-carriers {photo:.1e} cm^-3, "
      f"1550 nm depth (Drude, too low) {photo_depth:.1e}")
assert photo_depth < 0.1
print("all tests passed")
```

It prints:

```
INPUTS (rough silicon values)
gap at 0 K 1.17 eV, shift S 0.17 eV
phonons: gap 0.04 eV, edge 0.058 eV
edge strength C 8000 cm^-1 eV^-2
masses: DOS 1.1, n 0.26, p 0.37 m_e
300 K mobility n 1400, p 450 cm2/Vs
mobility powers n -2.4, p -2.2
donors 1.0e+15 cm^-3, thickness 725 um
index 3.45, R 0.303, limit 1-R 0.697
filament 2800 K, band 0.4-1.0 eV
lamp power above cold gap: 0.293 of total
T(K) | Eg(eV) | ni, n, p (cm^-3)
300 | 1.124 | 1.05e+10, 1.00e+15, 1.10e+05
600 | 1.024 | 4.08e+15, 4.61e+15, 3.61e+15
800 | 0.954 | 1.25e+17, 1.25e+17, 1.24e+17
1000 | 0.882 | 1.05e+18, 1.05e+18, 1.05e+18
1200 | 0.810 | 4.61e+18, 4.61e+18, 4.61e+18
1550 nm photon energy 0.7999 eV
T(K) | 1550 nm: free, interband (cm^-1), A | lamp-band A
300 | 3.87e-04, 0.00e+00, 2.81e-05 | 4.42e-05
600 | 1.93e-02, 0.00e+00, 1.40e-03 | 6.61e-03
800 | 1.15e+00, 0.00e+00, 7.70e-02 | 1.77e-01
1000 | 1.60e+01, 0.00e+00, 5.29e-01 | 6.27e-01
1200 | 1.05e+02, 2.43e+01, 6.97e-01 | 6.97e-01
T(K) at optical depth 1: full | frozen gap | no carriers
1240 nm (1.000 eV): 662 | 1190 | 662
1550 nm (0.800 eV): 986 | 1136 | 1169
2500 nm (0.496 eV): 908 | 1032 | >1600
1000 K band A: full 0.627, frozen gap 0.294, no carriers 0.157
ni gain from gap shrinkage at 1000 K: 4.07
1000 K mobility n 77.8, p 31.8 cm2/Vs
omega*tau at 1550 nm, 1000 K: n 14.0, p 8.1
900 K activation energy: formula 0.737, numerical 0.736 eV
900 K naive Eg/2+3kT/2: 0.575 eV
ni equals donor density at 543 K
donors for cold optical depth 0.1 at 1550 nm (Drude, too high): 3.6e+18 cm^-3
NEGLECTED EFFECTS
quantum/Drude ratio, acoustic phonons only, 1550 nm, 300 K: 1.57
quantum/Drude ratio, acoustic phonons only, 1550 nm, 1000 K: 1.10
density error from degeneracy, 1200 K: 0.70%
stimulated emission exp(-E/kT), 1550 nm, 1200 K: 4.4e-04
free-carrier part of index shift at 0.4 eV, 1200 K: -0.035
1550 nm turn-on, edge lower by 0.058 eV: 963 K
1550 nm turn-on, free absorption x4: 875 K
cold wafer: 20 W/cm2 absorbed at 1.5 eV, lifetime 10 us
  photo-carriers 1.1e+16 cm^-3, 1550 nm depth (Drude, too low) 8.5e-04
all tests passed
```
